**Equilibrium crystal profile beside a facet: the 3/2 law**

For a surface free energy per projected area γ0 + βρ + Bρ³, the equilibrium surface drops by (2h/3)·√(β/(3B r_f))·d^{3/2} at distance d outside a facet of radius r_f. Here ρ is the step density, h the step height, β the step free energy per length and B the coefficient of step repulsion. The program asserts the formula behind B against a transfer matrix of non-crossing walkers, a diagonalisation of two repelling steps and the local energy of four steps. It asserts the profile against a constrained numerical minimisation of a discretised cap, whose fitted exponent is 1.496, and asserts that ten trial distortions of equal volume all raise the energy. A model of discrete circular steps out to a rim radius of 1300 nm, with their number also optimised, gives an exponent of 1.493 and stays within 0.34 of a step of the continuum law. For a 1000 nm facet with rough fcc-Pb parameters at 400 K, the drop is 8.4 nm at 100 nm from the edge. A hard core 0.30 nm wide between the steps changes that drop by only about 0.05 %, since their repulsion already keeps them apart. The drop would be about 12 % lower if the repulsion acted on step distances reduced by that width, which is the variant computed in the output. An assumed 5 % anisotropy of β changes the 8.4 nm drop by −6 % to +3 % in the two directions computed.

## Numerical check

```python
"""Equilibrium crystal profile beside a facet.

Result under test: if the surface free energy per projected area is
    f = gamma0 + beta*rho + B*rho**3      (rho = number of steps per length),
the minimum-energy cap of fixed volume has a flat facet of radius r_f, and at
distance d outside its edge the surface has dropped by
    drop = (2*h/3) * sqrt(beta/(3*B*r_f)) * d**1.5 .
Symbols: h step height, beta step free energy per length, stiffness = beta+beta'',
A strength of the step repulsion A/x**2 per length, kT thermal energy,
q repulsion exponent with q*(q-1) = A*stiffness/kT**2,
B = q**2*pi**2*kT**2/(6*stiffness), P excess free energy per crystal volume.
Units of the example: nm, eV, K.  Tests in reduced units say so.
"""
from itertools import combinations, product
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import eigs

pi = np.pi


def repulsion_exponent(A, stiffness, kT):
    return 0.5 * (1 + np.sqrt(1 + 4 * A * stiffness / kT**2))


def cubic_coefficient(A, stiffness, kT):
    q = repulsion_exponent(A, stiffness, kT)
    return q**2 * pi**2 * kT**2 / (6 * stiffness)


def ring_energy(number, q):
    """Energy of steps on a ring of length 1, in units kT**2/stiffness."""
    return q**2 * pi**2 * number * (number**2 - 1) / 6


def density_formula(d, beta, B, r_f):
    return np.sqrt(beta * np.maximum(d, 0) / (3 * B * r_f))


def drop_formula(d, h, beta, B, r_f):
    return 2 * h / 3 * np.sqrt(beta / (3 * B * r_f)) * np.maximum(d, 0)**1.5


# ---- Entropic repulsion: brute-force transfer matrix of non-crossing walkers
def walker_free_energy(number, sites):
    """Each walker moves 0 or +1 per row; no two may share a site."""
    states = list(combinations(range(sites), number))
    index = {s: i for i, s in enumerate(states)}
    rows, cols = [], []
    for s in states:
        for move in product((0, 1), repeat=number):
            new = tuple(sorted((x + m) % sites for x, m in zip(s, move)))
            if len(set(new)) == number:
                rows.append(index[new])
                cols.append(index[s])
    T = csr_matrix((np.ones(len(rows)), (rows, cols)), shape=(len(states),) * 2)
    top = eigs(T, k=1, which='LM', v0=np.ones(len(states)),
               return_eigenvectors=False)
    return number * np.log(2) - np.log(abs(top[0]))


move_variance = np.var([0, 1])      # equals kT*row_spacing/stiffness
walker_results = []
for number, sites, tolerance in ((3, 24, 0.01), (5, 16, 0.03)):
    # tolerance: lattice corrections of relative order (pi*number/sites)**2/24
    brute = walker_free_energy(number, sites)
    theory = move_variance * ring_energy(number, 1.0) / sites**2
    assert abs(brute / theory - 1) < tolerance
    walker_results.append((number, sites, brute, theory))

# ---- Elastic repulsion, reduced units kT = stiffness = ring length = 1
A_test = 5.0
q_test = repulsion_exponent(A_test, 1.0, 1.0)
x_image = 0.3
images = np.arange(-20000, 20001)
image_sum = np.sum(1 / (x_image + images)**2)
assert abs(image_sum - (pi / np.sin(pi * x_image))**2) < 2e-4

n_grid = 2000
dx = 1 / n_grid
x = dx * np.arange(1, n_grid)
pair_energy = eigh_tridiagonal(
    2 / dx**2 + A_test * (pi / np.sin(pi * x))**2,
    -np.ones(n_grid - 2) / dx**2, select='i', select_range=(0, 0),
    eigvals_only=True)[0]
assert abs(pair_energy / ring_energy(2, q_test) - 1) < 1e-3


def trial_state(pos):
    return np.prod([abs(np.sin(pi * (a - b)))**q_test
                    for a, b in combinations(pos, 2)])


for pos in ([0.05, 0.27, 0.48, 0.81], [0.10, 0.33, 0.66, 0.84]):
    pos, eps = np.array(pos), 1e-4
    centre = trial_state(pos)
    kinetic = -0.5 * sum(trial_state(pos + eps * e) + trial_state(pos - eps * e)
                         - 2 * centre for e in np.eye(4)) / eps**2 / centre
    potential = sum(A_test * (pi / np.sin(pi * (a - b)))**2
                    for a, b in combinations(pos, 2))
    assert abs((kinetic + potential) / ring_energy(4, q_test) - 1) < 1e-4

# ---- Direct constrained minimisation of a discretised cap
# Reduced units: h = beta = r_f = 1, B = 1/3, rim radius 2.
n_cells, rim = 60, 2.0
nodes = np.linspace(0, rim, n_cells + 1)
mid, dr = 0.5 * (nodes[1:] + nodes[:-1]), rim / n_cells


def node_heights(rho):
    return np.append(np.cumsum(rho[::-1])[::-1] * dr, 0.0)


def cap_volume(rho):
    z = node_heights(rho)
    zm = 0.5 * (z[1:] + z[:-1])
    return 2 * pi * np.sum(dr / 6 * (z[:-1] * nodes[:-1] + 4 * zm * mid
                                     + z[1:] * nodes[1:]))


volume_weights = np.array([cap_volume(e) for e in np.eye(n_cells)])
rim_drop = drop_formula(rim - 1, 1, 1, 1 / 3, 1)
target_volume = quad(lambda r: 2 * pi * r * (
    rim_drop - drop_formula(r - 1, 1, 1, 1 / 3, 1)), 0, rim, points=[1])[0]
start = np.full(n_cells, target_volume / volume_weights.sum())
cell = n_cells * mid * dr
best = minimize(lambda u: np.sum(cell * (u + u**3 / 3)), start,
                jac=lambda u: cell * (1 + u**2), method='SLSQP',
                bounds=[(0, None)] * n_cells,
                constraints={'type': 'eq',
                             'fun': lambda u: volume_weights @ u - target_volume,
                             'jac': lambda u: volume_weights},
                options={'maxiter': 1000, 'ftol': 1e-12})
density_error = np.max(np.abs(best.x - density_formula(mid - 1, 1, 1 / 3, 1)))
assert density_error < 0.02
z_best = node_heights(best.x)
outer = nodes > 1.09
cap_exponent = np.polyfit(np.log(nodes[outer] - 1),
                          np.log(z_best[0] - z_best[outer]), 1)[0]
assert abs(cap_exponent - 1.5) < 0.03

# ---- Competitors of equal volume and equal rim, also without axial symmetry
n_r, n_phi = 600, 96
r = ((np.arange(n_r) + 0.5) * rim / n_r)[:, None]
phi = (2 * pi * np.arange(n_phi) / n_phi)[None, :]
s = r / rim


def competitor_energy(amplitude, m):
    if m == 0:
        w, dw = 1 - 4 * s**2 + 3 * s**4, (-8 * s + 12 * s**3) / rim
    else:
        w = s**m * (1 - s**2)
        dw = (m * s**(m - 1) - (m + 2) * s**(m + 1)) / rim
    radial = (-density_formula(r - 1, 1, 1 / 3, 1)
              + amplitude * dw * np.cos(m * phi))
    angular = -amplitude * m * w / r * np.sin(m * phi)
    rho = np.hypot(radial, angular)
    return np.sum((rho + rho**3 / 3) * r) * (rim / n_r) * (2 * pi / n_phi)


base_energy = competitor_energy(0.0, 1)
increases = [competitor_energy(a, m) / base_energy - 1
             for a in (-0.05, 0.05) for m in (0, 1, 2, 3, 6)]
assert min(increases) > 0

# ---- Worked example: (111) facet of fcc-Pb, rough typical inputs
temperature, spacing = 400.0, 0.35
beta, A, r_f = 0.30, 0.02, 1000.0
kT = constants.k * temperature / constants.e
h = spacing * np.sqrt(2 / 3)
row_spacing = spacing * np.sqrt(3) / 2
atom_volume = spacing**3 / np.sqrt(2)
q = repulsion_exponent(A, beta, kT)
B = cubic_coefficient(A, beta, kT)
B_entropic = cubic_coefficient(0.0, beta, kT)
P = 2 * beta / (h * r_f)
distances = np.array([10.0, 20.0, 50.0, 100.0])


def drop_by_minimisation(d, interaction):
    """Drop from direct minimisation over the step density at one radius."""
    low = minimize_scalar(lambda u: beta * u + interaction(u)
                          - P * h / 2 * (r_f + d) * u,
                          bounds=(0, 1.5), method='bounded',
                          options={'xatol': 1e-10})
    return -2 * low.fun / P


for d in distances:
    assert abs(drop_by_minimisation(d, lambda u: B * u**3)
               / drop_formula(d, h, beta, B, r_f) - 1) < 1e-5


# ---- Discrete circular steps; neighbour repulsion B/gap**2 per step length
def relax_steps(number, rim_radius):
    i = np.arange(1, number + 1)
    rad = r_f + (rim_radius - r_f) * ((i - 0.5) / (number - 0.5))**(2 / 3)

    def gradient(rad):
        gap, total = np.diff(rad), rad[1:] + rad[:-1]
        g = 2 * pi * beta - 2 * pi * P * h * rad
        g[1:] += pi * B / gap**2 - 2 * pi * B * total / gap**3
        g[:-1] += pi * B / gap**2 + 2 * pi * B * total / gap**3
        return g

    for _ in range(60):
        g = gradient(rad)
        if np.max(np.abs(g[:-1])) < 1e-8:
            break
        gap, total = np.diff(rad), rad[1:] + rad[:-1]
        spring = 6 * pi * B * total / gap**4
        diag = np.full(number, -2 * pi * P * h)
        diag[1:] += spring - 4 * pi * B / gap**3
        diag[:-1] += spring + 4 * pi * B / gap**3
        H = np.diag(diag) - np.diag(spring, 1) - np.diag(spring, -1)
        change = np.append(np.linalg.solve(H[:-1, :-1], -g[:-1]), 0.0)
        while np.min(np.diff(rad + change)) < 0.3 * np.min(gap):
            change = change / 2
        rad = rad + change
    assert np.max(np.abs(gradient(rad)[:-1])) < 1e-6
    gap, total = np.diff(rad), rad[1:] + rad[:-1]
    energy = (np.sum(2 * pi * beta * rad - P * h * pi * rad**2)
              + np.sum(pi * total * B / gap**2))
    return energy, rad


rim_radius = 1300.0
expected_number = drop_formula(rim_radius - r_f, h, beta, B, r_f) / h
numbers = range(int(expected_number) - 4, int(expected_number) + 6)
relaxed = [relax_steps(n, rim_radius) for n in numbers]
winner = int(np.argmin([e for e, _ in relaxed]))
assert 0 < winner < len(relaxed) - 1
step_radii = relaxed[winner][1]
half_count = np.arange(len(step_radii)) + 0.5
count_error = np.max(np.abs(
    drop_formula(step_radii - r_f, h, beta, B, r_f) / h - half_count))
assert count_error < 1.0
step_exponent = np.polyfit(np.log(step_radii[4:] - r_f),
                           np.log(half_count[4:]), 1)[0]
assert abs(step_exponent - 1.5) < 0.04
first_step = step_radii[0] - r_f
first_gap = step_radii[1] - step_radii[0]
collision_length = beta * first_gap**2 / kT

# ---- Variant: repulsion acting on step distances reduced by a contact width
# (with A/x**2 on the full distance, a hard core has far less effect)
contact_drops = np.array([drop_by_minimisation(
    d, lambda u: B * u**3 / (1 - row_spacing * u)**2) for d in distances])
plain_drops = drop_formula(distances, h, beta, B, r_f)
contact_exponent = np.polyfit(np.log(distances), np.log(contact_drops), 1)[0]

# ---- Neglected: threefold anisotropy of the step free energy
anisotropy = 0.05


def beta_angle(t):
    return beta * (1 + anisotropy * np.cos(3 * t))


def stiffness_angle(t):
    return beta * (1 - 8 * anisotropy * np.cos(3 * t))


aniso_rows = []
for t0 in (0.0, pi / 3):
    def tilted_line(m):
        return beta_angle(t0 + np.arctan(m)) * np.sqrt(1 + m**2)
    e = 1e-3
    curvature = (tilted_line(e) + tilted_line(-e) - 2 * tilted_line(0)) / e**2
    assert abs(curvature / stiffness_angle(t0) - 1) < 1e-3
    edge = 2 * beta_angle(t0) / (P * h)
    d = 100.0
    u = np.linspace(0, 1, 1001)[:, None]
    t = t0 + np.linspace(-0.8, 0.8, 401)[None, :]
    local = (beta_angle(t) * u + cubic_coefficient(A, stiffness_angle(t), kT) * u**3
             - P * h / 2 * (edge + d) * u * np.cos(t - t0))
    numeric_drop = -2 * local.min() / P
    B_local = cubic_coefficient(A, stiffness_angle(t0), kT)
    assert abs(numeric_drop
               / drop_formula(d, h, beta_angle(t0), B_local, edge) - 1) < 0.01
    aniso_rows.append((np.degrees(t0), edge, curvature, numeric_drop))

# ---- Output
print("TESTS")
for number, sites, brute, theory in walker_results:
    print(f"{number} walkers, {sites} sites: free energy/kT per row "
          f"{brute:.5f}, formula {theory:.5f}")
print(f"two repelling steps, reduced energy: {pair_energy:.3f}, "
      f"formula {ring_energy(2, q_test):.3f}")
print(f"minimised cap: fitted exponent {cap_exponent:.3f}")
print(f"minimised cap: largest density error {density_error:.5f} (reduced)")
print(f"competitors: smallest energy increase {100 * min(increases):.3f} %")
print("EXAMPLE INPUTS (rough, fcc-Pb (111))")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"atomic spacing {spacing:.2f} nm, step height h {h:.4f} nm")
print(f"beta = stiffness {beta:.2f} eV/nm, repulsion A {A:.2f} eV nm")
print(f"facet radius {r_f:.0f} nm")
print("EXAMPLE RESULTS")
print(f"A*stiffness/kT^2 {A * beta / kT**2:.3f}, exponent q {q:.3f}")
print(f"B {B:.5f} eV nm, entropic part alone {B_entropic:.5f} eV nm")
print(f"P {P:.4e} eV/nm^3")
print(f"atomic volume {atom_volume:.4f} nm^3")
print(f"excess chemical potential {1e3 * P * atom_volume:.4f} meV per atom")
print(f"the same divided by kT {P * atom_volume / kT:.5f}")
print(f"critical nucleus radius {beta / (P * h):.1f} nm")
print(f"drop / d^1.5 = {drop_formula(1.0, h, beta, B, r_f):.6f} nm^-0.5")
for d, drop in zip(distances, plain_drops):
    rho = density_formula(d, beta, B, r_f)
    print(f"d {d:.0f} nm: rho {rho:.4f} /nm, spacing {1 / rho:.2f} nm, "
          f"slope {np.degrees(np.arctan(h * rho)):.2f} deg, "
          f"drop {drop:.3f} nm = {drop / h:.2f} steps")
print("NEGLECTED EFFECTS")
print(f"discrete steps to rim radius {rim_radius:.0f} nm: best number "
      f"{len(step_radii)}, continuum {expected_number:.2f}")
print(f"discrete steps: exponent {step_exponent:.3f}, "
      f"largest count error {count_error:.2f} steps")
print(f"first step {first_step:.2f} nm outside edge, next gap {first_gap:.2f} nm")
print(f"collision length {collision_length:.0f} nm, "
      f"facet circumference {2 * pi * r_f:.0f} nm")
print(f"contact width taken {row_spacing:.3f} nm")
for d, ratio in zip(distances, contact_drops / plain_drops):
    print(f"repulsion on width-reduced gaps, d {d:.0f} nm: drop changes by {100 * (ratio - 1):.1f} %")
print(f"repulsion on width-reduced gaps: fitted exponent, 10 to 100 nm, {contact_exponent:.3f}")
print(f"anisotropy amplitude taken {100 * anisotropy:.0f} % of beta")
for angle, edge, stiff, drop in aniso_rows:
    print(f"direction {angle:.0f} deg: edge at {edge:.0f} nm, stiffness "
          f"{stiff:.3f} eV/nm, drop at 100 nm {drop:.3f} nm")
print("no test failed")
```

It prints:

```
TESTS
3 walkers, 24 sites: free energy/kT per row 0.01718, formula 0.01713
5 walkers, 16 sites: free energy/kT per row 0.19715, formula 0.19277
two repelling steps, reduced energy: 76.897, formula 76.897
minimised cap: fitted exponent 1.496
minimised cap: largest density error 0.00008 (reduced)
competitors: smallest energy increase 0.064 %
EXAMPLE INPUTS (rough, fcc-Pb (111))
temperature 400 K, kT 0.03447 eV
atomic spacing 0.35 nm, step height h 0.2858 nm
beta = stiffness 0.30 eV/nm, repulsion A 0.02 eV nm
facet radius 1000 nm
EXAMPLE RESULTS
A*stiffness/kT^2 5.050, exponent q 2.802
B 0.05115 eV nm, entropic part alone 0.00651 eV nm
P 2.0996e-03 eV/nm^3
atomic volume 0.0303 nm^3
excess chemical potential 0.0637 meV per atom
the same divided by kT 0.00185
critical nucleus radius 500.0 nm
drop / d^1.5 = 0.008423 nm^-0.5
d 10 nm: rho 0.1398 /nm, spacing 7.15 nm, slope 2.29 deg, drop 0.266 nm = 0.93 steps
d 20 nm: rho 0.1977 /nm, spacing 5.06 nm, slope 3.23 deg, drop 0.753 nm = 2.64 steps
d 50 nm: rho 0.3126 /nm, spacing 3.20 nm, slope 5.11 deg, drop 2.978 nm = 10.42 steps
d 100 nm: rho 0.4421 /nm, spacing 2.26 nm, slope 7.20 deg, drop 8.423 nm = 29.48 steps
NEGLECTED EFFECTS
discrete steps to rim radius 1300 nm: best number 154, continuum 153.16
discrete steps: exponent 1.493, largest count error 0.34 steps
first step 6.33 nm outside edge, next gap 6.98 nm
collision length 425 nm, facet circumference 6283 nm
contact width taken 0.303 nm
repulsion on width-reduced gaps, d 10 nm: drop changes by -4.0 %
repulsion on width-reduced gaps, d 20 nm: drop changes by -5.6 %
repulsion on width-reduced gaps, d 50 nm: drop changes by -8.5 %
repulsion on width-reduced gaps, d 100 nm: drop changes by -11.6 %
repulsion on width-reduced gaps: fitted exponent, 10 to 100 nm, 1.464
anisotropy amplitude taken 5 % of beta
direction 0 deg: edge at 1050 nm, stiffness 0.180 eV/nm, drop at 100 nm 7.911 nm
direction 60 deg: edge at 950 nm, stiffness 0.420 eV/nm, drop at 100 nm 8.713 nm
no test failed
```
